# The effective normal field of an inversion layer, and its conditions: a program that tests the result

```python
"""
Result under test: the electron-weighted normal field in an inversion layer is
    E_eff = (q/eps) * (N_dep + N_inv/2 - Delta),
where N_inv and N_dep are electrons and ionised acceptors per area, and Delta
is the mean acceptor number per area between the interface and an electron.
Delta = 0 when the depletion charge lies deeper than all electrons;
Delta = N_A * <z> for uniform doping N_A, <z> being the mean electron depth.

The field is found by differentiating a potential solved from Poisson's
equation, and again from the force of the electrons on the hard wall,
hbar^2 psi'(0)^2 / (2 m_z), which involves no charge counting.
Internal units: nm, eV, V. Field: 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

# Round model parameters
eps_r = 12.0
mass_normal = 0.9       # in free-electron masses
mass_plane = 0.2        # density-of-states mass, free-electron masses
valleys = 2
temperature = 300.0     # K
depth_box = 40.0        # nm
step = 0.025            # nm
n_states = 14

q = const.e
q_over_eps = q / (eps_r * const.epsilon_0) * 1e9                  # V nm
kinetic = const.hbar**2 / (2 * mass_normal * const.m_e) / q * 1e18  # eV nm^2
kT = const.k * temperature / q                                    # eV
dos = valleys * mass_plane * const.m_e / (np.pi * const.hbar**2) * q * 1e-18

n_nodes = int(round(depth_box / step)) - 1
z = step * np.arange(1, n_nodes + 1)


def dopant_layer(density, start, end):
    """Cell-averaged acceptor density (nm^-3) of a layer from start to end."""
    upper = np.clip(z + step / 2, start, end)
    lower = np.clip(z - step / 2, start, end)
    return density * (upper - lower) / step


def solve_poisson(total_density):
    """Electron potential energy (eV): zero at z=0, flat at the far end."""
    bands = np.zeros((3, n_nodes))
    bands[0, 1:] = 1.0
    bands[1, :] = -2.0
    bands[1, -1] = -1.0
    bands[2, :-1] = 1.0
    return solve_banded((1, 1), bands, -q_over_eps * total_density * step**2)


def field_from_potential(energy):
    """Field (V/nm) at z = 0 and at every node, by finite differences."""
    padded = np.concatenate(([0.0], energy, [energy[-1]]))
    return np.gradient(padded, step, edge_order=2)[:-1]


def weighted_field(density, energy):
    field = field_from_potential(energy)[1:]
    return np.sum(density * field) / np.sum(density)


def electron_states(energy, n_inv):
    """Subband wavefunctions and populations for a fixed sheet density."""
    hop = kinetic / step**2
    levels, vectors = eigh_tridiagonal(
        2 * hop + energy, -hop * np.ones(n_nodes - 1),
        select="i", select_range=(0, n_states - 1))
    psi = vectors / np.sqrt(step)

    def populations(fermi):
        return dos * kT * np.logaddexp(0.0, (fermi - levels) / kT)

    fermi = brentq(lambda e: populations(e).sum() - n_inv,
                   levels[0] - 1.0, levels[0] + 3.0, xtol=1e-13)
    return levels, psi, populations(fermi)


def self_consistent(dopants, n_inv):
    guess = z**2 * np.exp(-2 * z)
    guess *= n_inv / (guess.sum() * step)
    energy = solve_poisson(guess + dopants)
    for _ in range(250):
        levels, psi, pops = electron_states(energy, n_inv)
        density = psi**2 @ pops
        new_energy = solve_poisson(density + dopants)
        change = np.max(np.abs(new_energy - energy))
        if change < 1e-8:
            break
        energy = energy + 0.3 * (new_energy - energy)
    assert change < 1e-8, "self-consistency not reached"
    assert pops[-1] / n_inv < 1e-6, "too few subbands"
    return density, new_energy, levels, psi, pops


def relative_gap(a, b):
    return abs(a / b - 1.0)


# Two dopant profiles with the same charge per area
acceptors_uniform, edge_uniform = 1e-3, 35.0            # nm^-3, nm
acceptors_buried, start_buried, end_buried = 2e-3, 10.0, 27.5
n_dep = acceptors_uniform * edge_uniform                # nm^-2
assert np.isclose(n_dep, acceptors_buried * (end_buried - start_buried))
profiles = {
    "uniform": dopant_layer(acceptors_uniform, 0.0, edge_uniform),
    "buried": dopant_layer(acceptors_buried, start_buried, end_buried),
}

print("INPUTS (model semiconductor)")
print(f"relative permittivity: {eps_r:.1f}")
print(f"normal mass: {mass_normal:.2f} m_e")
print(f"in-plane density-of-states mass: {mass_plane:.2f} m_e")
print(f"valley degeneracy: {valleys}")
print(f"temperature: {temperature:.0f} K")
print(f"grid step: {step:.3f} nm, box depth: {depth_box:.0f} nm")
print(f"uniform doping: {acceptors_uniform*1e21:.1e} cm^-3, "
      f"0 to {edge_uniform:.1f} nm")
print(f"buried doping: {acceptors_buried*1e21:.1e} cm^-3, "
      f"{start_buried:.1f} to {end_buried:.1f} nm")
print(f"N_dep in both: {n_dep*1e14:.2e} cm^-2")
print(f"q N_dep/eps: {10*q_over_eps*n_dep:.4f} MV/cm")

largest_wall_gap = 0.0
for name, dopants in profiles.items():
    print(f"{name.upper()} DOPING: fields in MV/cm")
    for n_inv in (0.01, 0.05, 0.10):                    # nm^-2
        density, energy, levels, psi, pops = self_consistent(dopants, n_inv)
        direct = weighted_field(density, energy)
        mean_depth = np.sum(z * density) * step / n_inv
        # psi and psi'' vanish at the wall: third-order one-sided slope
        slopes = (8 * psi[0] - psi[1]) / (6 * step)
        wall = np.sum(pops * kinetic * slopes**2) / n_inv
        plain = q_over_eps * (n_dep + n_inv / 2)
        # Tolerance: second-order grid error, (k*step)^2 of order 1e-3
        wall_gap = relative_gap(wall, direct)
        largest_wall_gap = max(largest_wall_gap, wall_gap)
        assert wall_gap < 3e-3
        print(f"N_inv = {n_inv*1e14:.1e} cm^-2, "
              f"mean depth = {mean_depth:.3f} nm")
        print(f"  direct {10*direct:.4f}, wall force {10*wall:.4f}, "
              f"plain formula {10*plain:.4f}")
        if name == "uniform":
            corrected = plain - q_over_eps * acceptors_uniform * mean_depth
            assert relative_gap(corrected, direct) < 1e-5
            assert plain > direct * 1.005   # overlap must be visible
            print(f"  corrected {10*corrected:.4f}, plain too high by "
                  f"{100*(plain/direct-1):.2f} %")
        else:
            # Tolerance: thermal electron tail inside the buried layer
            assert relative_gap(plain, direct) < 1e-5
            field = field_from_potential(energy)
            surface = field[0]
            below = field[int(round(start_buried / step))]
            assert relative_gap((surface + below) / 2, direct) < 1e-3
            print(f"  surface {10*surface:.4f}, at {start_buried:.0f} nm "
                  f"{10*below:.4f}, their mean {5*(surface+below):.4f}")
            if n_inv == 0.05:
                node_field = field[1:]
                subband_field = (psi**2).T @ node_field * step
                subband_share = pops / n_inv
                assert subband_field[0] > direct > subband_field[1]

print("SUBBANDS, buried doping, N_inv = 5e12 cm^-2")
for i in range(2):
    print(f"subband {i+1}: share {100*subband_share[i]:.2f} %, "
          f"mean field {10*subband_field[i]:.4f} MV/cm")
print(f"largest wall-force mismatch: {100*largest_wall_gap:.3f} %")

# Prescribed two-peaked electron profile, not a self-consistent solution
n_test = 0.05
peaks = (np.exp(-0.5 * ((z - 3.0) / 0.3)**2)
         + 0.4 * np.exp(-0.5 * ((z - 6.0) / 0.3)**2))
peaks *= n_test / (peaks.sum() * step)
front_layer = dopant_layer(n_dep / 1.0, 0.0, 1.0)
deep_value = weighted_field(peaks, solve_poisson(peaks + profiles["buried"]))
front_value = weighted_field(peaks, solve_poisson(peaks + front_layer))
plain_test = q_over_eps * (n_dep + n_test / 2)
half_only = q_over_eps * n_test / 2
assert relative_gap(deep_value, plain_test) < 1e-6
assert relative_gap(front_value, half_only) < 1e-6
assert relative_gap(front_value, plain_test) > 0.3
print("TWO-PEAKED PROFILE (peaks at 3 and 6 nm)")
print(f"N_inv: {n_test*1e14:.1e} cm^-2")
print(f"direct, dopants deeper: {10*deep_value:.4f} MV/cm")
print(f"direct, dopants in front (0 to 1 nm): {10*front_value:.4f} MV/cm")
print(f"plain formula: {10*plain_test:.4f} MV/cm")
print(f"q N_inv/(2 eps): {10*half_only:.4f} MV/cm")
print("done: every assertion held")
```

Printed output:

```
INPUTS (model semiconductor)
relative permittivity: 12.0
normal mass: 0.90 m_e
in-plane density-of-states mass: 0.20 m_e
valley degeneracy: 2
temperature: 300 K
grid step: 0.025 nm, box depth: 40 nm
uniform doping: 1.0e+18 cm^-3, 0 to 35.0 nm
buried doping: 2.0e+18 cm^-3, 10.0 to 27.5 nm
N_dep in both: 3.50e+12 cm^-2
q N_dep/eps: 0.5278 MV/cm
UNIFORM DOPING: fields in MV/cm
N_inv = 1.0e+12 cm^-2, mean depth = 1.474 nm
  direct 0.5809, wall force 0.5811, plain formula 0.6032
  corrected 0.5809, plain too high by 3.83 %
N_inv = 5.0e+12 cm^-2, mean depth = 1.324 nm
  direct 0.8848, wall force 0.8852, plain formula 0.9048
  corrected 0.8848, plain too high by 2.26 %
N_inv = 1.0e+13 cm^-2, mean depth = 1.211 nm
  direct 1.2635, wall force 1.2642, plain formula 1.2817
  corrected 1.2635, plain too high by 1.45 %
BURIED DOPING: fields in MV/cm
N_inv = 1.0e+12 cm^-2, mean depth = 1.442 nm
  direct 0.6032, wall force 0.6034, plain formula 0.6032
  surface 0.6786, at 10 nm 0.5276, their mean 0.6031
N_inv = 5.0e+12 cm^-2, mean depth = 1.302 nm
  direct 0.9048, wall force 0.9052, plain formula 0.9048
  surface 1.2818, at 10 nm 0.5276, their mean 0.9047
N_inv = 1.0e+13 cm^-2, mean depth = 1.195 nm
  direct 1.2817, wall force 1.2825, plain formula 1.2817
  surface 2.0357, at 10 nm 0.5276, their mean 1.2817
SUBBANDS, buried doping, N_inv = 5e12 cm^-2
subband 1: share 96.05 %, mean field 0.9142 MV/cm
subband 2: share 3.70 %, mean field 0.6769 MV/cm
largest wall-force mismatch: 0.060 %
TWO-PEAKED PROFILE (peaks at 3 and 6 nm)
N_inv: 5.0e+12 cm^-2
direct, dopants deeper: 0.9048 MV/cm
direct, dopants in front (0 to 1 nm): 0.3770 MV/cm
plain formula: 0.9048 MV/cm
q N_inv/(2 eps): 0.3770 MV/cm
done: every assertion held
```
